# Silicon Oxidation with a Half-Order Interface Reaction: a program that tests the result

```python
"""
Oxide growth with a half-order interface reaction.
Result under test: molecular oxidant with solubility Cs = H*p diffuses through
an oxide of thickness x and reacts at the rate F = k*sqrt(Ci). Then
  initial rate           v0 = k*sqrt(Cs)/N    proportional to sqrt(p)
  parabolic coefficient  B  = 2*D*Cs/N        proportional to p
  growth law             t/T = G(x/L), L = D*sqrt(Cs)/k, T = N*D/k**2
  G(z) = z**2/4 + z*sqrt(z**2+4)/4 + asinh(z/2)
D: diffusivity, N: oxidant molecules per oxide volume, Ci: concentration at the
silicon interface, p: pressure. Working units: nm, hour, Torr, K.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.optimize import brentq

# Rough typical inputs for dry oxidation of silicon
temperature = 1273.0            # K
p_ref = 760.0                   # Torr
solubility_cm3 = 5.0e16         # O2 per cm^3 at p_ref
diffusivity_cm2s = 7.0e-9       # cm^2/s
density, molar_mass = 2.2, 60.08  # g/cm^3, g/mol
v_ref = 70.0                    # nm/h, initial rate at p_ref

N_cm3 = density * const.N_A / molar_mass   # one O2 per SiO2 unit
N = N_cm3 * 1e-21                          # per nm^3
D = diffusivity_cm2s * 1e14 * 3600         # nm^2/h
henry = solubility_cm3 * 1e-21 / p_ref     # per nm^3 per Torr
k = N * v_ref / np.sqrt(henry * p_ref)     # half-order rate constant
T_unit = N * D / k**2                      # h


def G(z):
    return z*z/4 + z*np.sqrt(z*z + 4)/4 + np.arcsinh(z/2)


def order(z):
    """Derived pressure exponent of the rate at fixed thickness."""
    return 0.5 * (1 + z/np.sqrt(z*z + 4))


def length(p):
    return D * np.sqrt(henry*p) / k


def v_initial(p):
    return k * np.sqrt(henry*p) / N


def B_formula(p):
    return 2 * D * henry * p / N


def rate(x, p):
    """Growth rate from a numerical solution of the flux balance."""
    Cs = henry * p
    y = brentq(lambda q: D*Cs*(1-q) - k*x*np.sqrt(Cs*q), 0, 1,
               xtol=1e-18, rtol=1e-14)
    return k * np.sqrt(Cs*y) / N


def thickness(t, v0, B, x_start=0.0):
    """Invert the derived growth law."""
    L = B / (2*v0)
    target = t*v0/L + G(x_start/L)
    return L * brentq(lambda z: G(z) - target, 0, 10 + 2*np.sqrt(target),
                      xtol=1e-13)


def x_model(t, p, x_start=0.0):
    return thickness(t, v_initial(p), B_formula(p), x_start)


L_ref, B_ref = length(p_ref), B_formula(p_ref)
pressures = (76.0, 760.0, 7600.0)

# Growth law against quadrature of the inverse numerical rate
for p in pressures:
    for x in (3.0, 100.0, 1500.0):
        t_num = quad(lambda s: 1/rate(s, p), 0, x, epsabs=1e-10,
                     epsrel=1e-10)[0]
        assert abs(t_num/(T_unit*G(x/length(p))) - 1) < 1e-7

# Thin and thick expansions against quadrature
for z in (0.02, 0.05):
    tau = quad(lambda s: 1/rate(s*L_ref, p_ref), 0, z)[0] * v_ref
    assert abs(tau - z - z*z/4) < z**3/20
z = 30.0
tau = quad(lambda s: 1/rate(s*L_ref, p_ref), 0, z, epsrel=1e-11)[0] * v_ref
assert abs(tau - z*z/2 - np.log(z) - 0.5 - 1/(2*z*z)) < 1e-5

# Limiting pressure laws from the numerical rate
thin_exponent = np.log10(rate(1e-5, 760.0)/rate(1e-5, 76.0))
x_far = 300 * length(7600.0)
B_num = [2*x_far*rate(x_far, p) for p in pressures]
thick_exponent = np.log10(B_num[2]/B_num[0]) / 2
assert abs(thin_exponent - 0.5) < 1e-5
assert abs(thick_exponent - 1.0) < 1e-4
for p, b in zip(pressures, B_num):
    assert abs(b/B_formula(p) - 1) < 1e-4

# Exponent at fixed thickness and apparent coefficient from inverse-rate slope
sample_x = (10.0, 30.0, 100.0, 300.0, 1000.0)
local_orders, B_apparent = [], []
for x in sample_x:
    d = 1e-3
    n_num = np.log(rate(x, p_ref*np.exp(d))/rate(x, p_ref*np.exp(-d)))/(2*d)
    dx = 1e-3*x
    slope = (1/rate(x+dx, p_ref) - 1/rate(x-dx, p_ref))/(2*dx)
    assert abs(n_num - order(x/L_ref)) < 1e-5
    assert abs(2/slope/(B_ref/order(x/L_ref)) - 1) < 1e-5
    local_orders.append(n_num)
    B_apparent.append(2/slope)

# Fixed-time scaling from direct time integration
for t_end in (0.1, 10.0):
    scaled = []
    for p in pressures:
        sol = solve_ivp(lambda t, y: [rate(max(y[0], 0.0), p)], (0, t_end),
                        [0.0], rtol=1e-9, atol=1e-9)
        scaled.append(sol.y[0, -1]/np.sqrt(p))
        assert abs(sol.y[0, -1]/x_model(t_end, p) - 1) < 1e-6
    assert max(scaled)/min(scaled) - 1 < 1e-6

# First-order reaction with the same initial rate and B at p_ref
k_first = N * v_ref / (henry*p_ref)


def first_order_x(t, p):
    A = 2*D/k_first
    return -A/2 + np.sqrt(A*A/4 + B_formula(p)*t)


def first_order_rate(x, p):
    # unknowns: interface concentration and flux
    Ci, F = np.linalg.solve([[D/x, 1.0], [k_first, -1.0]],
                            [D*henry*p/x, 0.0])
    return F/N


for p in pressures:
    t_num = quad(lambda s: 1/first_order_rate(s, p), 0, 80.0)[0]
    assert abs(first_order_x(t_num, p)/80.0 - 1) < 1e-7


# Full interface kinetics relaxed in time (dimensionless test parameters)
kd, kr, ka = 3.0, 5.0, 0.8      # dissociation, recombination, atom uptake
k_micro = ka/2*np.sqrt(kd/kr)


def relaxed_flux(Cs, x, h):
    """Steady flux and interface concentration for unit diffusivity."""
    def rhs(t, y):
        C0, Ci, atom = y
        through = (C0 - Ci)/x
        split = kd*Ci - kr*atom**2
        return [h*(Cs - C0) - through, through - split, 2*split - ka*atom]
    sol = solve_ivp(rhs, (0, 1e5), [Cs, Cs/2, 0.0], method="Radau",
                    rtol=1e-9, atol=1e-14)
    assert sol.success
    return ka*sol.y[2, -1]/2, sol.y[1, -1]


def shifted_flux(Cs, x, h):
    z = (x + 1/h + 1/kd)*k_micro/np.sqrt(Cs)
    return k_micro*np.sqrt(Cs)*2/(z + np.sqrt(z*z + 4))


for Cs, x in ((1.7, 0.9), (1.7, 20.0), (0.01, 0.1)):
    assert abs(relaxed_flux(Cs, x, 20.0)[0]/shifted_flux(Cs, x, 20.0)-1) < 1e-5
# low pressure: thin growth returns to first order; high pressure: half order
slopes = []
for Cs in (1e-4, 1e4):
    f1, f2 = (relaxed_flux(Cs*s, 0.01, 20.0)[0] for s in (1.0, 1.2))
    slopes.append(np.log(f2/f1)/np.log(1.2))
assert slopes[0] > 0.98 and abs(slopes[1] - 0.5) < 0.01
# thick oxide: diffusion-limited flux is untouched by the interface details
assert abs(relaxed_flux(1.7, 2000.0, 20.0)[0]*2000.0/1.7 - 1) < 1e-3
# thickness where half of Ci is needed to drive dissociation
a_test, L_test = 1/kd, np.sqrt(1.7)/k_micro
flux_c, Ci_c = relaxed_flux(1.7, L_test**2/a_test - 2*a_test, 1e5)
assert abs(kd*Ci_c/(2*flux_c) - 1) < 1e-3


# Moving-boundary diffusion with stored oxidant, storage ratio eps = Cs/N
def moving_boundary(eps, z_start, tau_end, cells=40):
    step = 1/cells
    y = np.arange(1, cells)*step

    def edge_root(c, z):
        R, g = 4*c[-1] - c[-2], 2*step*z
        s = (-g + np.sqrt(g*g + 12*R))/6
        for _ in range(4):
            s -= (3*s*s + g*(s + eps*s**3) - R)/(6*s + g*(1 + 3*eps*s*s))
        return s

    def rhs(t, state):
        c, z = state[:-1], state[-1]
        s = edge_root(c, z)
        full = np.concatenate(([1.0], c, [s*s]))
        curvature = (full[2:] - 2*full[1:-1] + full[:-2])/step**2
        gradient = (full[2:] - full[:-2])/(2*step)
        return np.append(curvature/(eps*z*z) + y*s/z*gradient, s)

    u0 = 2/(z_start + np.sqrt(z_start**2 + 4))
    start = np.append(1 - (1 - u0*u0)*y, z_start)
    sol = solve_ivp(rhs, (0, tau_end), start, method="BDF",
                    rtol=1e-8, atol=1e-10)
    assert sol.success
    return sol.y[-1, -1]


z0, tau_end = 0.05, 10.0
z_quasi = brentq(lambda q: G(q) - G(z0) - tau_end, 0, 20, xtol=1e-13)
shift_large = moving_boundary(0.02, z0, tau_end)/z_quasi - 1
shift_small = moving_boundary(0.01, z0, tau_end)/z_quasi - 1
assert abs(shift_large) < 0.02
assert 1.8 < shift_large/shift_small < 2.2
storage = solubility_cm3/N_cm3
storage_shift = shift_small/0.01*storage

# Sizes of neglected effects, with rough inputs
fast_rate, fast_decay = 2*v_ref, 7.0   # nm/h, nm: extra initial growth
times = (0.1, 1.0, 10.0)
fast = solve_ivp(lambda t, y: [rate(max(y[0], 0), p_ref)
                               + fast_rate*np.exp(-y[0]/fast_decay)],
                 (0, 10), [0.0], t_eval=times, rtol=1e-8, atol=1e-8).y[0]
x_probe = 5.0
base_rate = rate(x_probe, p_ref)
extra = fast_rate*np.exp(-x_probe/fast_decay)
mixed = [(base_rate*order(x_probe/L_ref) + m*extra)/(base_rate+extra)
         for m in (0, 1)]
native = 1.5                           # nm
native_exp = np.log10(x_model(0.1, 760.0, native)/x_model(0.1, 76.0, native))
orientation = 1.7                      # ratio of interface rates, (111)/(100)
x_one = x_model(1.0, p_ref)
orient_shift = thickness(1.0, orientation*v_ref, B_ref)/x_one - 1
E_v, E_B, dT = 2.0, 1.2, 5.0           # eV, eV, K
kB_eV = const.k/const.e
inv = (1/temperature - 1/(temperature+dT))/kB_eV
temp_shift = thickness(1.0, v_ref*np.exp(E_v*inv),
                       B_ref*np.exp(E_B*inv))/x_one - 1
gas_speed = 1.0                        # cm/s, gas-film transfer
gas_density = p_ref*const.torr/(const.k*temperature)*1e-6
flux_cm = N_cm3*v_ref*1e-7/3600
gas_drop = flux_cm/(gas_speed*gas_density)
a = 5.0                                # nm, assumed D/k_d

print(f"Inputs: T = {temperature:.0f} K, reference p = {p_ref:.0f} Torr")
print(f"O2 solubility at reference p = {solubility_cm3:.2e} cm^-3")
print(f"O2 diffusivity = {diffusivity_cm2s:.2e} cm^2/s")
print(f"Oxide density = {density} g/cm^3, molar mass = {molar_mass} g/mol")
print(f"O2 needed per oxide volume N = {N_cm3:.3e} cm^-3")
print(f"Initial rate at reference p = {v_ref:.1f} nm/h")
print(f"Pressure-independent time unit T = {T_unit:.3f} h")
for p in pressures:
    print(f"p={p:.0f} Torr: L={length(p):.1f} nm, v0={v_initial(p):.1f} nm/h,"
          f" B={B_formula(p):.0f} nm^2/h")
    print("  half order, x at 0.1, 1, 10 h = "
          + ", ".join(f"{x_model(t, p):.2f}" for t in times) + " nm")
    print("  first order, x at 0.1, 1, 10 h = "
          + ", ".join(f"{first_order_x(t, p):.2f}" for t in times) + " nm")
print(f"B at 760 Torr converted = {B_ref*1e-6:.4f} um^2/h")
print(f"Numerical exponent, thin rate = {thin_exponent:.5f}")
print(f"Numerical exponent, thick B = {thick_exponent:.5f}")
z100 = 100/L_ref
u100 = rate(100.0, p_ref)/v_ref
print(f"At 100 nm, 760 Torr: x/L = {z100:.4f}, u = {u100:.4f}")
print(f"  Ci/C* = {u100**2:.4f}, rate = {u100*v_ref:.2f} nm/h")
print(f"  time to reach 100 nm = {T_unit*G(z100):.3f} h")
for x, n, b in zip(sample_x, local_orders, B_apparent):
    print(f"x={x:.0f} nm, 760 Torr: exponent={n:.4f}, apparent B={b:.0f}"
          f" nm^2/h, 2x*rate/B={2*x*rate(x, p_ref)/B_ref:.4f}")
print(f"Fast initial growth: extra rate {fast_rate:.0f} nm/h,"
      f" decay {fast_decay:.0f} nm (rough)")
print("  x with it at 0.1, 1, 10 h, 760 Torr = "
      + ", ".join(f"{q:.2f}" for q in fast) + " nm")
print(f"  exponent at {x_probe:.0f} nm if extra rate ~ p^0: {mixed[0]:.3f},"
      f" if ~ p^1: {mixed[1]:.3f}")
print(f"Native oxide {native} nm: exponent of x at 0.1 h,"
      f" 76 to 760 Torr = {native_exp:.3f}")
print(f"Orientation, interface rate x{orientation}: x at 1 h changes"
      f" {100*orient_shift:.1f} %")
print(f"Activation energies: rate {E_v} eV, B {E_B} eV (rough)")
print(f"  furnace +{dT:.0f} K: x at 1 h changes {100*temp_shift:.2f} %")
print(f"Gas film, transfer {gas_speed} cm/s: relative pressure drop"
      f" = {gas_drop:.1e}")
print(f"Stored oxidant C*/N = {storage:.2e}")
print(f"  relative thickness shift at t = 10 T = {storage_shift:.1e}")
print(f"Moving-boundary shift: C*/N=0.02: {shift_large:.3e},"
      f" 0.01: {shift_small:.3e}")
print(f"Dissociation length a = {a:.1f} nm (assumed); initial exponents:")
print("  " + ", ".join(f"{p:.1f} Torr: {order(a/length(p)):.3f}"
                       for p in (0.76, 7.6, 76.0, 760.0)))
print(f"  L equals a at p = {p_ref*(a/L_ref)**2:.2f} Torr")
print(f"  half-order interface law gives way near x ="
      f" {L_ref**2/a - 2*a:.0f} nm at 760 Torr")
print("ALL CHECKS PASSED")
```

Output:

```
Inputs: T = 1273 K, reference p = 760 Torr
O2 solubility at reference p = 5.00e+16 cm^-3
O2 diffusivity = 7.00e-09 cm^2/s
Oxide density = 2.2 g/cm^3, molar mass = 60.08 g/mol
O2 needed per oxide volume N = 2.205e+22 cm^-3
Initial rate at reference p = 70.0 nm/h
Pressure-independent time unit T = 1.166 h
p=76 Torr: L=25.8 nm, v0=22.1 nm/h, B=1143 nm^2/h
  half order, x at 0.1, 1, 10 h = 2.17, 18.45, 94.77 nm
  first order, x at 0.1, 1, 10 h = 0.70, 6.72, 52.87 nm
p=760 Torr: L=81.6 nm, v0=70.0 nm/h, B=11428 nm^2/h
  half order, x at 0.1, 1, 10 h = 6.85, 58.35, 299.70 nm
  first order, x at 0.1, 1, 10 h = 6.72, 52.87, 266.14 nm
p=7600 Torr: L=258.1 nm, v0=221.4 nm/h, B=114276 nm^2/h
  half order, x at 0.1, 1, 10 h = 21.67, 184.52, 947.74 nm
  first order, x at 0.1, 1, 10 h = 52.87, 266.14, 990.49 nm
B at 760 Torr converted = 0.0114 um^2/h
Numerical exponent, thin rate = 0.50000
Numerical exponent, thick B = 1.00000
At 100 nm, 760 Torr: x/L = 1.2251, u = 0.5601
  Ci/C* = 0.3138, rate = 39.21 nm/h
  time to reach 100 nm = 1.951 h
x=10 nm, 760 Torr: exponent=0.5306, apparent B=21538 nm^2/h, 2x*rate/B=0.1152
x=30 nm, 760 Torr: exponent=0.5904, apparent B=19357 nm^2/h, 2x*rate/B=0.3061
x=100 nm, 760 Torr: exponent=0.7612, apparent B=15013 nm^2/h, 2x*rate/B=0.6862
x=300 nm, 760 Torr: exponent=0.9392, apparent B=12168 nm^2/h, 2x*rate/B=0.9352
x=1000 nm, 760 Torr: exponent=0.9935, apparent B=11503 nm^2/h, 2x*rate/B=0.9934
Fast initial growth: extra rate 140 nm/h, decay 7 nm (rough)
  x with it at 0.1, 1, 10 h, 760 Torr = 12.47, 64.26, 301.87 nm
  exponent at 5 nm if extra rate ~ p^0: 0.256, if ~ p^1: 0.759
Native oxide 1.5 nm: exponent of x at 0.1 h, 76 to 760 Torr = 0.362
Orientation, interface rate x1.7: x at 1 h changes 34.8 %
Activation energies: rate 2.0 eV, B 1.2 eV (rough)
  furnace +5 K: x at 1 h changes 5.69 %
Gas film, transfer 1.0 cm/s: relative pressure drop = 7.4e-06
Stored oxidant C*/N = 2.27e-06
  relative thickness shift at t = 10 T = -3.4e-07
Moving-boundary shift: C*/N=0.02: -3.007e-03, 0.01: -1.509e-03
Dissociation length a = 5.0 nm (assumed); initial exponents:
  0.8 Torr: 0.848, 7.6 Torr: 0.646, 76.0 Torr: 0.548, 760.0 Torr: 0.515
  L equals a at p = 2.85 Torr
  half-order interface law gives way near x = 1323 nm at 760 Torr
ALL CHECKS PASSED
```
